\section*{Superfluid and Drude weights as limits of one current correlation function}

\section{One kernel}

\textbf{Q.} A determinant quantum Monte Carlo (DQMC) run gives me $\langle j(\tau)j(0)\rangle$ at zero field in imaginary time. Why should that say anything about a Meissner effect or a conductivity?

\textbf{A.} Take the Hubbard model on a periodic square lattice of $N$ sites, grand canonical, with $\hbar=e=a=k_B=1$, hopping $t$ and interaction $U\sum_r(n_{r\uparrow}-\frac12)(n_{r\downarrow}-\frac12)$. A vector potential on the $x$ bonds turns the hopping into $-t\,e^{iA(r)}c^\dagger_{r+x}c_r+{\rm h.c.}$ With $e^{iA}=1+iA-A^2/2+\dots$,
\begin{align}
H(A)&=H-\sum_r\left[j(r)A(r)+\tfrac12k_x(r)A(r)^2\right]+\dots,\\
j(r)&=it\sum_\sigma(c^\dagger_{r+x,\sigma}c_{r\sigma}-{\rm h.c.}),\qquad k_x(r)=-t\sum_\sigma(c^\dagger_{r+x,\sigma}c_{r\sigma}+{\rm h.c.}).
\end{align}
The current is $J(r)=-\partial H/\partial A(r)=j+k_xA$. Assume time reversal, translation and inversion symmetry at $A=0$. For $H+V$ the Dyson series gives $Z/Z_0=1-\beta\langle V\rangle+\int_0^\beta d\tau\int_0^\tau d\tau'\langle V(\tau)V(\tau')\rangle$, and cyclicity of the trace makes the double integral $\frac\beta2\int_0^\beta d\tau\langle V(\tau)V(0)\rangle$. Time reversal gives $\langle j\rangle=0$, so $\langle V\rangle$ is of second order, and $\Omega=-T\ln Z$ is
\begin{equation}
\Omega-\Omega_0=\tfrac12\sum_r\langle-k_x\rangle A(r)^2-\tfrac12\sum_{rr'}A(r)A(r')\int_0^\beta d\tau\langle j(r,\tau)j(r',0)\rangle .
\end{equation}
Define $j(q)=\sum_re^{-iq\cdot r}j(r)$, $\omega_m=2\pi mT$ and
\begin{equation}
\Lambda(q;i\omega_m)=\frac1N\int_0^\beta d\tau\,e^{i\omega_m\tau}\langle j(q,\tau)j(-q,0)\rangle,\qquad K=\langle-k_x\rangle-\Lambda .
\end{equation}
Since $\langle J(r)\rangle=-\partial\Omega/\partial A(r)$, the static response is $\langle J(q)\rangle=-K(q;0)A(q)$. For a cosine profile $A=a\,u(r)$, $K(q;0)=\partial_a^2\Omega/\sum_ru^2$.

\textbf{Q.} That is statics. A conductivity lives in real time.

\textbf{A.} Insert eigenstates with weights $p_n=e^{-\beta E_n}/Z$, put $d=E_m-E_n$ and use $j(-q)=j(q)^\dagger$. The integral is $\int_0^\beta p_ne^{(i\omega_m-d)\tau}d\tau=(p_m-p_n)/(i\omega_m-d)$, because $e^{i\omega_m\beta}=1$ and $p_ne^{-\beta d}=p_m$. For $d=0$ it is $\beta p_n$ at zero frequency and zero otherwise. Hence
\begin{equation}
\Lambda(q;i\omega_m)=\frac1N\sum_{d\neq0}|j_{nm}|^2\frac{p_n-p_m}{d-i\omega_m}+\delta_{\omega_m,0}\frac\beta N\sum_{d=0}p_n|j_{nm}|^2 .
\label{lehmann}
\end{equation}
Inversion sends $q\to-q$, which exchanges $n$ and $m$ in $|j_{nm}|^2$. Averaging the two forms replaces $1/(d-i\omega_m)$ by $d/(d^2+\omega_m^2)$, so $\Lambda$ is real. Now switch on a uniform $A$ at time $s=0$. The Kubo response function is $i\langle[j(s),j(0)]\rangle=i\sum|j_{nm}|^2(p_n-p_m)e^{-ids}$, and its transform $\int_0^\infty e^{izs}ds$ for ${\rm Im}\,z>0$ is $\sum|j_{nm}|^2(p_n-p_m)/(d-z)$. This is the first term of \eqref{lehmann} with $i\omega_m\to z$; degenerate pairs drop out since $p_n=p_m$. At $z=i\eta$ the step in $A$ transforms to $A/\eta$, so
\begin{equation}
\eta\int_0^\infty e^{-\eta s}\Big\langle\sum_rJ(r)\Big\rangle_s\,ds=-NK(0;i\eta)A .
\end{equation}
The nonzero Matsubara values are samples of this function at $\eta=\omega_m$. The $m=0$ value is not, because of the last term in \eqref{lehmann}. For an exactly diagonalized $3\times2$ ladder (periodic in $x$, one rung of hopping $t$ per column, $U=-3t$, $\mu=-0.3t$, $\beta=2/t$) the $\tau$ integral at $\omega_1$ and the simulated quench both give $0.786366\,t$.

\section{The longitudinal limit}

\textbf{Q.} At small $q$ the system can hardly know the direction of $q$. Why are there several limits?

\textbf{A.} The direction decides whether $A$ is a field at all. The interaction commutes with $n_r$. Since $[c^\dagger_{r+x}c_r,n_{r+x}]=-c^\dagger_{r+x}c_r$ and the conjugate term has the opposite sign, that bond contributes $+j(r)$ to $i[H,n_{r+x}]$ and $-j(r)$ to $i[H,n_r]$. For $q=(q_x,0)$ the $y$ currents cancel in each column, and
\begin{equation}
i[H,n(q)]=(e^{-iq_x}-1)j(q),\qquad d^2|n_{nm}|^2=\tilde q^2|j_{nm}|^2,\qquad\tilde q^2=4\sin^2(q_x/2).
\end{equation}
For $q_x\neq0$ the current has no element between degenerate states. With $d^3/(d^2+\omega_m^2)=d-\omega_m^2d/(d^2+\omega_m^2)$,
\begin{equation}
\tilde q^2\Lambda=\frac1N\sum|n_{nm}|^2(p_n-p_m)d-\omega_m^2\chi_{nn}(q;i\omega_m),
\end{equation}
where $\chi_{nn}$ is defined like $\Lambda$ with $n$ in place of $j$. The sum is $\langle[n(q),[H,n(-q)]]\rangle/N$, as inserting states shows. The inner commutator is $-i(e^{iq_x}-1)j(-q)$. Next, $[n(q),c^\dagger_{r+x}c_r]=e^{-iq_xx}(e^{-iq_x}-1)c^\dagger_{r+x}c_r$ with the opposite sign for the conjugate, so $[n(q),j(r)]=-ie^{-iq_xx}(e^{-iq_x}-1)k_x(r)$ and $[n(q),j(-q)]=-i(e^{-iq_x}-1)\sum_rk_x(r)$. The product of prefactors is $(-i)^2\tilde q^2$, the sum equals $\tilde q^2\langle-k_x\rangle$, and
\begin{equation}
4\sin^2(q_x/2)\,K(q_x,0;i\omega_m)=\omega_m^2\chi_{nn}(q_x,0;i\omega_m).
\label{ward}
\end{equation}
At $m=0$ this reads $\Lambda(q_x,0;0)=\langle-k_x\rangle$ for every $q_x\ne0$, every $N$ and every $T$: a static $A_x(x)$ of zero mean is a lattice gradient and is removed by a gauge transformation. The longitudinal limit is therefore a sum rule and carries no information about the phase. Equation \eqref{ward} also shows how limits fail to commute: $K=\omega^2\chi_{nn}/\tilde q^2$ vanishes if $\omega\to0$ first and need not if $q_x\to0$ first. On the ladder at $q_x=2\pi/3$ both sides are $1.601449\,t$ for $m=1$.

\section{The superfluid weight}

\textbf{Q.} And the transverse direction?

\textbf{A.} A static $A_x(y)$ carries $B=-\partial_yA_x$, and no identity forces $K$ to vanish. Stack the planes at spacing $\ell$ and restore units: the phase is $eaA/\hbar$ and a site has volume $a^2\ell$, so the energy density is $\frac12Ke^2A^2/(\hbar^2\ell)$ and $j_x=-Ke^2A_x/(\hbar^2\ell)$. Amp\`ere's law gives $[q_y^2+\mu_0e^2K(0,q_y;0)/(\hbar^2\ell)]A_x=\mu_0j_x^{\rm ext}$. If $K\simeq cq_y^2$, the term rescales the permeability and the field penetrates. If $K$ tends to a positive constant and stays near it up to $q_y\sim1/\lambda$, the field decays as $e^{-y/\lambda}$. This defines
\begin{equation}
\frac{D_s}{\pi}=\langle-k_x\rangle-\lim_{q_y\to0}\lim_{N\to\infty}\Lambda(0,q_y;0),\qquad\frac1{\lambda^2}=\frac{\mu_0e^2}{\hbar^2\ell}\frac{D_s}{\pi}.
\end{equation}
The factor $\pi$ matches the Drude normalization below. By \eqref{ward}, $D_s/\pi$ is also the longitudinal minus the transverse limit of $\Lambda$. A finite lattice stops at $q_y=2\pi/L_y$: the ladder value $0.412836\,t$ at $q_y=\pi$ matches the free-energy curvature but is not a superfluid weight.

\section{The Drude weight}

\textbf{Q.} Then I set $q=0$, read off $m=0$, and call it the Drude weight.

\textbf{A.} That is a different quantity. For uniform $A\propto e^{-i\omega s}$ the field is $E=-\partial_sA=i\omega A$, so $J=-KE/(i\omega)$ and $\sigma=iK(0;z)/z$ at $z=\omega+i0$. With ${\rm Re}[i/(\omega+i0)]=\pi\delta(\omega)$ and ${\rm Re}\,\sigma=D\delta(\omega)+\sigma_{\rm reg}$, the delta function integrated over both signs of $\omega$,
\begin{equation}
\frac D\pi=\langle-k_x\rangle-\lim_{\eta\to0^+}\Lambda(0;i\eta),\qquad\frac D\pi-K(0;0)=\frac\beta N\sum_{d=0}p_n|j_{nm}|^2\ge0,
\label{drude}
\end{equation}
the second relation following from \eqref{lehmann} on a finite lattice. Perturbation theory for the levels under a uniform twist gives $E_n''=\langle n|-\sum_rk_x|n\rangle-2\sum_{d\neq0}|j_{nm}|^2/d$, understood as a trace within a degenerate multiplet. Exchanging $n$ and $m$ in half of the thermal average gives $2\sum p_n|j_{nm}|^2/d=\sum(p_n-p_m)|j_{nm}|^2/d$, hence the Kohn form $D/\pi=N^{-1}\sum_np_nE_n''$ with frozen populations. The $m=0$ value is $\Omega''/N$, where populations re-equilibrate. On the ladder the level curvatures give $0.685059\,t$, the $m=0$ value is $0.270481\,t$, and the difference $0.414578\,t$ is the degenerate term. For a nondegenerate ground state at $T=0$, $\langle0|j|0\rangle=0$ and the two agree.

\textbf{Q.} So $D>0$ marks a metal at any temperature?

\textbf{A.} No. The degenerate term is $\beta$ times the long-time average of $\langle j(s)j(0)\rangle/N$, since pairs with $d\neq0$ oscillate away. If $K(0;0)\to0$ in a normal state, $D>0$ at $T>0$ needs a part of the current that does not decay. For an infinite system $\eta\to0$ follows $N\to\infty$, because for $\eta$ below the level spacing no decay is resolved. The Scalapino--White--Zhang classification applies to a clean system with $N\to\infty$ first, $T\to0$ next and $\eta\to0$ (for $D$) or $q_y\to0$ (for $D_s$) last, since a metal whose current decays at every $T>0$ has $D=0$ at each such $T$: an insulator has $D=D_s=0$, a metal $D>0$ and $D_s=0$, a superconductor both positive. A conductor with finite dc resistance has $D=D_s=0$ and is not told apart from an insulator by these two numbers.

\textbf{Q.} Can $D$ and $D_s$ be made to agree?

\textbf{A.} Suppose $T=0$ and every state reached from the ground state by $j(0,q_y)$ has $d\geq E_g>0$ for small $q_y$. Then $\Lambda(q;i\eta)=\frac2N\sum_m|j_{0m}|^2d/(d^2+\eta^2)$ and
\begin{equation}
0\le\Lambda(q;0)-\Lambda(q;i\eta)=\frac2N\sum_m\frac{|j_{0m}|^2}{d}\frac{\eta^2}{d^2+\eta^2}\le\frac{\eta^2}{E_g^2}\Lambda(q;0).
\end{equation}
If $\Lambda(q;0)$ stays bounded and $\Lambda(q;i\eta)$ is continuous at $q_y=0$ for fixed $\eta$, the limits commute and $D=D_s$. A metal escapes through particle-hole pairs with $d\sim vq_y$.

\section{The estimator}

\textbf{Q.} What does the simulation average?

\textbf{A.} Take $U<0$, $\beta=L_\tau\Delta\tau$ and the symmetric splitting $e^{-\Delta\tau H_0/2}e^{-\Delta\tau H_U}e^{-\Delta\tau H_0/2}$, where $H_0=\sum_\sigma c^\dagger hc$ includes $-\mu$. On each site and slice $e^{-\Delta\tau U(n_\uparrow-1/2)(n_\downarrow-1/2)}\propto\sum_{s=\pm1}e^{\gamma s(n_\uparrow+n_\downarrow-1)}$. The left side is $e^{\Delta\tau|U|/2}$ times larger for $n=0,2$ than for $n=1$, and the right side $\cosh\gamma$ times, so $\cosh\gamma=e^{\Delta\tau|U|/2}$. Each slice is then a one-body propagator with real matrix $b_l=e^{-\Delta\tau h/2}e^{\gamma s_l}e^{-\Delta\tau h/2}$, common to both spins. With $B_l=b_l\cdots b_1$ and $B_0=1$, the fermion trace gives the weight $e^{-\gamma\sum s}\det(1+B_{L_\tau})^2\ge0$ and $G_0=\langle cc^\dagger\rangle=(1+B_{L_\tau})^{-1}$. Conjugation with the propagators gives $c(\tau_l)=B_lc$ and $c^\dagger(\tau_l)=c^\dagger B_l^{-1}$, so
\begin{equation}
\langle c_b(\tau_l)c^\dagger_c\rangle=(B_lG_0)_{bc},\quad\langle c^\dagger_a(\tau_l)c_e\rangle=[(1-G_0)B_l^{-1}]_{ea},\quad G_l=B_lG_0B_l^{-1}.
\end{equation}
Write $j(q)=\sum_\sigma c^\dagger Mc$. In a fixed field Wick's theorem pairs $c^\dagger_a(\tau)c_b(\tau)c^\dagger_cc_e$ as $\langle ab\rangle\langle ce\rangle+\langle ae\rangle\langle bc\rangle$. The first pairing has two free spin sums and the second has one:
\begin{equation}
\langle j(q,\tau_l)j(-q,0)\rangle_s=4\,{\rm tr}[M(1-G_l)]\,{\rm tr}[M^\dagger(1-G_0)]+2\,{\rm tr}[MB_lG_0M^\dagger(1-G_0)B_l^{-1}].
\end{equation}
The static correlator is $\Lambda=(\Delta\tau/N)\sum_{l=0}^{L_\tau-1}$ of the weighted average. Summed over all fields of small clusters, the estimator equals the many-body Trotter trace slice by slice.

\textbf{Q.} The mean current vanishes, so I may drop the disconnected product.

\textbf{A.} It vanishes on average, not in a given field. At $q=0$, $M$ is imaginary and antisymmetric while $G_l$ is real and in general not symmetric, so $\alpha_l={\rm tr}[M(1-G_l)]$ is imaginary. Cyclic relabelling of slices turns the average of $\sum_l\alpha_l\alpha_0$ into that of $(\sum_l\alpha_l)^2/L_\tau\le0$. On a three-site ring ($U=-3t$, $\mu=-0.3t$, $\beta=2/t$, $L_\tau=4$), $0.290006\,t-0.043346\,t=0.246660\,t$; dropping the product would raise $\Lambda$ by 18\% of its true value.

In two other checked cases the time-summed product is zero to six decimals although single slices contribute, and both zeros have special causes. For the ladder with $L_\tau=2$ the $b_l$ are symmetric, so $G_1=(1+b_1b_2)^{-1}=G_0^T$; $M$ is antisymmetric at $q=(0,\pi)$, so $\alpha_1=-\alpha_0$. For the ring at $q_x=2\pi/3$, let $\nu$ be the diagonal matrix of $n(q)$ and $\kappa=e^{-\Delta\tau h/2}$. As $\nu$ commutes with $e^{\gamma s}$, ${\rm tr}[\nu\kappa G_l\kappa^{-1}]={\rm tr}[\nu\kappa^{-1}G_{l+1}\kappa]$, and $G_{L_\tau}=G_0$ gives $\sum_l{\rm tr}[(\kappa^{-1}\nu\kappa-\kappa\nu\kappa^{-1})G_l]=0$. In the eigenbasis of $h$ the bracket is $2\sinh(\Delta\tau\delta/2)\nu_{ab}$ with level differences $\delta=0,\pm3t$, which is proportional to $\delta\,\nu_{ab}=[h,\nu]_{ab}\propto M_{ab}$; with ${\rm tr}M=0$ this gives $\sum_l\alpha_l=0$.

\textbf{Q.} Does the sum rule survive the time slicing?

\textbf{A.} Up to order $\Delta\tau^2$. The symmetric product is $e^{-\Delta\tau[H+O(\Delta\tau^2)]}$, and the slice sum is a trapezoid rule, since inversion makes the correlator equal at $0$ and $\beta$, with error $O(\Delta\tau^2)$. On the ring $K(q_x,0;0)$ is $-3.0943\times10^{-3}t$ at $\Delta\tau=0.0625/t$ and $-7.7285\times10^{-4}t$ at half that step, a ratio of $4.00$. The same argument gives the transverse kernel an error of order $\Delta\tau^2$, with a coefficient not computed here, so a small $D_s$ calls for extrapolation in $\Delta\tau$.

\section{Three solvable cases}

\textbf{Q.} Show me that the three outcomes occur.

\textbf{A.} Use quadratic models at $\mu=0$, with $\epsilon_k=-2t(\cos k_x+\cos k_y)$ and $v_k=2t\sin k_x$. Fourier transformation gives $j(q)=\sum2te^{iq_x/2}\sin(k_x+q_x/2)c^\dagger_{k\sigma}c_{k+q,\sigma}$. The connected Wick term for levels $E_a,E_b$ is $f_a(1-f_b)e^{\tau(E_a-E_b)}$, whose transform is $(f_a-f_b)/(E_b-E_a-i\omega_m)$ by the integral used for \eqref{lehmann}, with limit $-f'$ at zero frequency and equal energies.

For the metal, both spins give $\langle-k_x\rangle=\frac2N\sum\epsilon_{xx}f$ with $\epsilon_{xx}=2t\cos k_x$. At $q=0$ all pairs are degenerate, so $\Lambda(0;i\eta)=0$ and $D/\pi=\langle-k_x\rangle$. The static value is $K(0;0)=\frac2N\sum(\epsilon_{xx}f+v^2f')=\frac2N\sum\partial_{k_x}(vf)$, a total derivative that vanishes as $N\to\infty$ at $T>0$. At small $q_y$ put $\epsilon_\pm=\epsilon(k_x,k_y\pm q_y/2)$, with mean $\bar\epsilon=\epsilon+q_y^2\epsilon_{yy}/8$ and difference $\delta=q_y\epsilon_y$ to the needed order. Taylor expansion about the mean gives $[f(\epsilon_-)-f(\epsilon_+)]/\delta=-f'(\bar\epsilon)-f'''\delta^2/24$. Integrating by parts in $k_y$, on which $v$ does not depend, $\sum v^2f'''\epsilon_y^2=-\sum v^2f''\epsilon_{yy}$, and $-f'(\bar\epsilon)=-f'-q_y^2f''\epsilon_{yy}/8$, so the $q_y^2$ terms combine to $-(\frac18-\frac1{24})f''\epsilon_{yy}=-\frac1{12}f''\epsilon_{yy}$. Integrating by parts in $k_x$, $\sum v^2f''\epsilon_{yy}=-\sum\epsilon_{xx}\epsilon_{yy}f'$. Thus $\Lambda=-\frac2N\sum v^2f'+\frac{q_y^2}{6N}\sum\epsilon_{xx}\epsilon_{yy}f'$ and
\begin{equation}
K(0,q_y;0)=\frac{q_y^2}{6N}\sum_k\epsilon_{xx}\epsilon_{yy}(-f')+O(q_y^4),
\label{lp}
\end{equation}
the Landau--Peierls form, so $D_s=0$. On the Fermi line $\cos k_y=-\cos k_x$ the product $\epsilon_{xx}\epsilon_{yy}=-4t^2\cos^2k_x$ is nowhere positive, and at low $T$ the response is paramagnetic.

A checkerboard potential $g(-1)^{x+y}$ in the basis $(c_k,c_{k+Q})$, $Q=(\pi,\pi)$, and an $s$-wave BCS field in the basis $(c_{k\uparrow},c^\dagger_{-k\downarrow})$ both give $\epsilon_k\tau_3+g\tau_1$ with levels $aE_k$, $a=\pm1$, $E=\sqrt{\epsilon^2+g^2}$, and occupation $1-(\epsilon/E)\tanh(E/2T)$ summed over spin. The vertices differ. For the insulator the sine changes sign under $k\to k+Q$, giving $\tau_3$; two spins times half the zone equal one full zone. For BCS, the down-spin term $c^\dagger_{-k-q\downarrow}c_{-k\downarrow}$ gets one minus sign from reordering and one from the sine, giving $\tau_0$. With projectors $P_a=\frac12(1+a\,\hat n\cdot\tau)$, $\hat n=(g,0,\epsilon)/E$, one has ${\rm tr}\,P_aP'_b=\frac12(1+ab\,\hat n\cdot\hat n')$, and conjugation with $\tau_3$ flips the $\tau_1$ component. With primes at $k+q$,
\begin{equation}
\Lambda=\frac1N\sum_{k,ab}4t^2\sin^2\!\big(k_x+\tfrac{q_x}2\big)\frac12\Big[1+ab\frac{\epsilon\epsilon'\pm g^2}{EE'}\Big]\frac{f(aE)-f(bE')}{bE'-aE-i\omega_m},
\end{equation}
upper sign for BCS. There the weight at $q\to0$ is $\delta_{ab}$, so $D/\pi=\langle-k_x\rangle$ and
\begin{equation}
D_s/\pi=\langle-k_x\rangle-\frac2N\sum_kv^2[-f'(E)] .
\end{equation}
For the insulator the weights at $q=0$ are $\epsilon^2/E^2$ for $a=b$ and $g^2/E^2$ otherwise. A uniform $A$ shifts $k_x$ in a zone sum of a smooth periodic function, so $K(0;0)\to0$ and, by continuity of the summand in $q_y$, $D_s=0$. Subtracting $\Lambda(0;i\eta)$ from $\Lambda(0;0)$, the intraband term leaves $D/\pi$, and the two interband terms leave $\tanh(E/2T)[1/E-4E/(4E^2+\eta^2)]$:
\begin{equation}
K(0;i\eta)=\frac2N\sum_kv^2\frac{\epsilon^2}{E^2}[-f'(E)]+\frac1N\sum_kv^2\frac{g^2}{E^2}\tanh\!\frac E{2T}\,\frac{\eta^2}{E(4E^2+\eta^2)} .
\label{ins}
\end{equation}
Since $-f'(E)\le e^{-g/T}/T$, the insulating $D$ and the BCS difference $D-D_s$ vanish as $T\to0$.

\textbf{Q.} Your BCS bubble has the same limit for $q_x\to0$ as for $q_y\to0$. That contradicts \eqref{ward}.

\textbf{A.} It does, because a frozen pair field does not conserve number. Let $\Delta_r=ge^{i\theta_r}$ multiply $c^\dagger_\uparrow c^\dagger_\downarrow$ and substitute $c_r=e^{-i\phi_r}\tilde c_r$. Then $A\to A+\nabla\phi$ and $\theta\to\theta+2\phi$, so $\Omega$ depends on $A-\nabla\theta/2$. For $A=a\cos qx$ and $\theta=b\sin q(x-\frac12)$, the lattice difference gives $\nabla\theta/2=b\sin(q/2)\cos qx$ and
\begin{equation}
\Omega-\Omega_0=\tfrac N4K^{\rm bare}(q,0;0)\,[a-b\sin(q/2)]^2 ,
\end{equation}
whose minimum over $b$ is zero. A transverse $A_x(y)$ is odd under $x\to-x$ while any $\Delta(y)$ is even, so there is no cross term and the transverse bubble stands. Setting $a=0$ and $q\to0$ gives $\Omega/N=\frac12J_s(\nabla\theta)^2$ with $J_s=D_s/4\pi$ in mean field. A $10\times10$ real-space check at $g=t$, $T=0.2t$, $q=2\pi/10$ uses $g(1+i\theta)$, which differs from $ge^{i\theta}$ by an amplitude shift $g\theta^2/2$ that is free at this order when the gap equation $1/|U|=N^{-1}\sum\tanh(E/2T)/2E$ holds. The longitudinal kernel drops from $0.575344\,t$ to $10^{-6}t$, the transverse one stays at $0.587250\,t$, and the phase curvature is $0.575344\sin^2(0.62832/2)\,t=0.054941\,t$. In DQMC the fields couple to densities, each configuration conserves number, and no such repair is needed.

\section{Numbers}

\textbf{Q.} What would I see on a large lattice?

\textbf{A.} Take $400\times400$ sites, $T=0.2t$, $g=t$, $q_1=2\pi/400=0.015708$ and $\omega_1=1.25664\,t$. The metal has $D=\pi\times0.797752\,t=2.506\,t$ and a longitudinal kernel at rounding level. Its transverse kernel is $-2.0742\times10^{-5}t$, and \eqref{lp} gives $-0.084063\times(0.015708)^2t=-2.074\times10^{-5}t$.

The insulator and BCS share $\langle-k_x\rangle=0.708597\,t$. The insulator has a transverse kernel of $-1.16\times10^{-5}t$ and $D=\pi\times0.004771\,t=0.0150\,t$. Its first Matsubara values are $0.157951\,t$ and $0.366031\,t$, so reading $D/\pi$ at $\omega_1$ overestimates it by a factor $0.157951/0.004771=33$. By \eqref{ins} the excess falls as $\eta^2$ once $\eta\ll2g$, which at $\eta=\omega_1$ demands $\pi T\ll g$. Cooling then shrinks the excess only as $T^2$ while $D$ itself falls exponentially, so the absolute error of this reading drops and the overestimate factor grows.

For BCS, where $g=t$ corresponds to $|U|=3.307\,t$, $D_s/\pi=0.708597\,t-0.031535\,t=0.677062\,t$, so $D_s=2.127\,t$ against $D=2.226\,t$. The value at $q_1$, $0.67699\,t$, is lower by about $10^{-4}$ relative to $D_s/\pi$. Cooling to $T=0.1t$ at fixed $g$ multiplies the insulating $D$ by $2.5516\times10^{-5}/4.7713\times10^{-3}=0.0053$ and $D-D_s$ by $2.9798\times10^{-4}/3.1535\times10^{-2}=0.0094$. The stiffness is $J_s=0.677062\,t/4=0.169\,t$. For $t=0.1$ eV and $\ell=1$ nm, $T=232$ K, $J_s=17$ meV and $\lambda\approx180$ nm. These are mean-field values, and at this filling they do not predict what DQMC finds for the attractive Hubbard model. At $\mu=0$, on a lattice with even side lengths, its Hamiltonian commutes with $\sum_r(-1)^{x+y}c^\dagger_{r\uparrow}c^\dagger_{r\downarrow}$, so a continuous SU(2) rotation turns uniform pairing into checkerboard charge order; the BCS state and the insulator above are two ends of one family with equal $\Omega$. In two dimensions a continuous symmetry is not broken at $T>0$ (Mermin--Wagner), but that alone does not fix $D_s$: with a phase symmetry only, a stiffness survives below the Kosterlitz--Thouless temperature. Here the order parameter is a three-component vector, for which the standard renormalization-group result, not derived here, is a finite correlation length at every $T>0$. Fluctuations, which the bubble omits and DQMC includes, are therefore expected to give $D_s=0$ at every $T>0$ once $N\to\infty$, while a lattice smaller than the correlation length can still show a nonzero value. To see a superfluid weight at $T>0$ in DQMC, move away from half filling, where only the phase symmetry remains and a Kosterlitz--Thouless transition is possible. The numerical checks quoted above are in the output that follows.

\section*{Values computed for the example and the checks}
\begin{verbatim}
ladder 3x2: U=-3.0 t, mu=-0.3 t, beta=2.0 /t, <-kx>=0.841373 t
 K_0(q;0)=0.270481 t, free-energy curvature=0.270480 t
 K_L(q;0)=0.000000 t, free-energy curvature=0.000000 t
 K_T(q;0)=0.412836 t, free-energy curvature=0.412836 t
 Ward m=1: 4sin^2(q/2)K=1.601449 t, w^2 chi_nn=1.601449 t
 Ward m=2: 4sin^2(q/2)K=2.169076 t, w^2 chi_nn=2.169076 t
 K(0;iw1)=0.786366 t, quench eta=w1: 0.786366 t
 quench eta=0.05 t: 0.685467 t
 D/pi=0.685059 t, Kohn=0.685059 t, degenerate term=0.414578 t
ring 3 beta=2.0 /t, L=4, q_0: Lam trace=0.246660 t, Wick conn=0.290006 t, disc=-0.043346 t
ring 3 beta=2.0 /t, L=4, q_L: Lam trace=1.358694 t, Wick conn=1.358694 t, disc=-0.000000 t
ladder beta=1.0 /t, L=2, q_T: Lam trace=0.628637 t, Wick conn=0.628637 t, disc=-0.000000 t
 ring Trotter K_L at dtau=0.12500 /t: -1.2423e-02 t
 ring Trotter K_L at dtau=0.06250 /t: -3.0943e-03 t
 ring Trotter K_L at dtau=0.03125 /t: -7.7285e-04 t
BdG 10x10, g=1.0 t, T=0.2 t, |U|=3.30375 t, q=0.62832 /a
 K_L: bare=0.575344 t, phase relaxed=0.000001 t, phase curvature=0.054941 t
 K_T: bare=0.587250 t, phase relaxed=0.587250 t, phase curvature=0.054941 t
lattice 400x400, T=0.2 t, g=1.0 t, q1=0.015708 /a, w1=1.25664 t, |U|=3.30727 t
metal: <-kx>=0.797752 t, K_L(q1)=-1.1102e-16 t, K_T(q1)=-2.0742e-05 t
  K(0;0)=-1.1102e-16 t, D/pi=0.797752 t, K(0;iw1)=0.797752 t, K(0;iw2)=0.797752 t
ins: <-kx>=0.708597 t, K_L(q1)=-2.2204e-16 t, K_T(q1)=-1.1578e-05 t
  K(0;0)=-2.2204e-16 t, D/pi=0.004771 t, K(0;iw1)=0.157951 t, K(0;iw2)=0.366031 t
bcs: <-kx>=0.708597 t, K_L(q1)=6.7698e-01 t, K_T(q1)=6.7699e-01 t
  K(0;0)=6.7706e-01 t, D/pi=0.708597 t, K(0;iw1)=0.708597 t, K(0;iw2)=0.708597 t
metal K_T/q^2: bubble=-0.084063 t a^2, Landau-Peierls=-0.084063 t a^2
insulator D/pi: T=0.2: 4.7713e-03 t, T=0.1: 2.5516e-05 t
BCS (D-Ds)/pi: T=0.2: 3.1535e-02 t, T=0.1: 2.9798e-04 t
BCS Ds/pi=0.677062 t, Ds=2.127053 t, J=Ds/(4pi)=0.169265 t
D: metal=2.506211 t, ins=0.014989 t, BCS=2.226123 t
t=0.1 eV, d=1.0 nm: T=232.1 K, J=16.93 meV, lambda=178.3 nm
\end{verbatim}
